\section*{Spinning angles that remove second-order quadrupolar broadening}

\section*{Problem}

A nucleus with half-integer spin $I\geq 3/2$ sits in a strong magnetic field along the unit vector $\mathbf b$. Its Hamiltonian, divided by Planck's constant, is
\begin{equation}
\frac{H}{h}=-\nu_0\,\mathbf b\cdot\mathbf I+K\,\mathbf I\cdot v\cdot\mathbf I,
\qquad K=\frac{C_Q}{2I(2I-1)},\qquad |C_Q|\ll\nu_0 .
\label{eq:H}
\end{equation}
Here $\nu_0>0$ is the Larmor frequency, $C_Q$ the quadrupolar coupling constant, and $v$ the electric-field-gradient tensor divided by its largest principal component. It is symmetric and traceless, with principal values $-(1-\eta)/2$, $-(1+\eta)/2$ and $1$ along the crystal axes $x_c,y_c,z_c$, where $0\le\eta\le1$. The observed line is the central transition between $m=+1/2$ and $m=-1/2$.

The powder is rotated fast compared with the anisotropic width of the line, so that the mean frequency counts, but slowly compared with $\nu_0$, so that the spin levels follow the rotation.

\begin{enumerate}
\item[(a)] Find the central-transition frequency to second order in $K$ and split it into parts of definite rank in $\mathbf b$.
\item[(b)] Find the mean shift for rotation about one axis at angle $\theta$ to the field. Can one angle remove the anisotropy?
\item[(c)] In double rotation (DOR) the sample spins in an inner rotor whose axis is tilted by $\beta_2$ from the axis of an outer rotor. The outer axis makes the angle $\beta_1$ with the field. All pairs of rotor phases occur with equal weight. Which angles remove the anisotropy?
\item[(d)] In dynamic-angle spinning (DAS) the spins evolve for a time $t_1$ with the rotor axis at $\theta_1$, then for $t_2=kt_1$ with the axis at $\theta_2$. The hop adds no phase and the crystallites stay fixed in the rotor. Find all pairs of angles that remove the anisotropic phase, and the pair for equal times.
\item[(e)] Evaluate the shifts for $I=5/2$, $\nu_0=100$ MHz, $C_Q=2$ MHz, $\eta=0.5$.
\end{enumerate}

\section*{Hints}

\begin{enumerate}
\item[(a)] The first-order shift depends on $m^2$. Express the second-order shift through $\mathbf b\cdot v\cdot\mathbf b$ and $\mathbf b\cdot v^2\cdot\mathbf b$, and use the Laplacian to separate the ranks.
\item[(b)] Averaging a spherical harmonic about an axis leaves a function symmetric about that axis. Fix its size by looking along the axis.
\item[(c)] Use the result of (b) twice, in the frame of the crystal.
\item[(d)] Use $u=\cos^2\theta-1/3$ as the variable.
\item[(e)] Follow single crystallites, with the rotor axis along $z_c$ or $x_c$.
\end{enumerate}

\section*{Solution}

\subsection*{(a) The second-order shift}

Let $x,y,z$ be laboratory axes with $z$ along $\mathbf b$. With $I_\pm=I_x\pm iI_y$ and $v_{xx}+v_{yy}=-v_{zz}$,
\begin{align}
\mathbf I\cdot v\cdot\mathbf I={}&\tfrac12v_{zz}\left[3I_z^2-I(I+1)\right]
+\tfrac12\left[(v_{xz}-iv_{yz})(I_+I_z+I_zI_+)+\text{h.c.}\right]\nonumber\\
&+\tfrac14\left[(v_{xx}-v_{yy}-2iv_{xy})I_+^2+\text{h.c.}\right].
\end{align}
The unperturbed levels are $-\nu_0m$. The first term shifts $m=\pm1/2$ equally and drops out of their difference. The others act in second order. Define $a=I(I+1)$ and
\begin{equation}
w_1=v_{xz}^2+v_{yz}^2,\qquad w_2=(v_{xx}-v_{yy})^2+4v_{xy}^2 .
\end{equation}
The matrix elements needed are
\begin{align}
\langle m+1|I_+I_z+I_zI_+|m\rangle&=(2m+1)\sqrt{a-m(m+1)},\\
|\langle m+2|I_+^2|m\rangle|^2&=[a-m(m+1)][a-(m+1)(m+2)].
\end{align}
The first vanishes between $-1/2$ and $+1/2$. The level $m=1/2$ therefore couples to three others:
\begin{itemize}
\item to $3/2$, with squared element $K^2(a-\tfrac34)w_1$ and energy denominator $E_{1/2}-E_{3/2}=\nu_0$;
\item to $5/2$, with $\tfrac1{16}K^2(a-\tfrac34)(a-\tfrac{15}4)w_2$ and denominator $2\nu_0$;
\item to $-3/2$, with $\tfrac1{16}K^2(a-\tfrac34)(a+\tfrac14)w_2$ and denominator $-2\nu_0$.
\end{itemize}
For $I=3/2$ the second vanishes by itself, since $a=15/4$. The sum is
\begin{equation}
E^{(2)}_{1/2}=\frac{K^2(a-\frac34)}{\nu_0}\left[w_1+\frac{w_2}{32}\left(a-\tfrac{15}4-a-\tfrac14\right)\right]
=\frac{K^2(a-\frac34)}{\nu_0}\left[w_1-\frac{w_2}{8}\right].
\end{equation}
Reversing all $m$ keeps the squared elements and reverses the denominators, so $E^{(2)}_{-1/2}=-E^{(2)}_{1/2}$. The transition frequency $E_{-1/2}-E_{1/2}$ is $\nu_0+\nu^{(2)}$ with
\begin{equation}
\nu^{(2)}=-AF,\qquad A=\frac{2K^2}{\nu_0}\left[I(I+1)-\tfrac34\right],\qquad F=w_1-\tfrac18w_2 .
\end{equation}

Now remove the laboratory components. Let $s=\mathbf b\cdot v\cdot\mathbf b=v_{zz}$, $q=\mathbf b\cdot v^2\cdot\mathbf b=s^2+w_1$ and $T=\operatorname{tr}v^2$. Then $w_1=q-s^2$. Also $T=s^2+2w_1+v_{xx}^2+v_{yy}^2+2v_{xy}^2$, so
\begin{align}
w_2&=2(v_{xx}^2+v_{yy}^2+2v_{xy}^2)-(v_{xx}+v_{yy})^2\nonumber\\
&=2(T-s^2-2w_1)-s^2=2T-4q+s^2,\\
F&=q-s^2-\tfrac18(2T-4q+s^2)=\tfrac32q-\tfrac98s^2-\tfrac14T .
\label{eq:F}
\end{align}
This is an even polynomial of degree four in $\mathbf b$, so it contains ranks 0, 2 and 4.

The quadratic $q$ splits into $q-T/3$, which is traceless and hence of rank 2, and the constant $T/3$. For $s^2$, replace $\mathbf b$ by a vector $\mathbf r$ of any length and seek
\begin{equation}
(\mathbf r\cdot v\cdot\mathbf r)^2=h_4+r^2h_2+r^4h_0,
\end{equation}
where each $h_l$ is homogeneous of degree $l$ and has zero Laplacian. Since $\nabla(\mathbf r\cdot v\cdot\mathbf r)=2v\mathbf r$ and $\operatorname{tr}v=0$, the Laplacian of the left side is $8\,\mathbf r\cdot v^2\cdot\mathbf r$. On the right, $\nabla^2(r^ph_l)=p(p+2l+1)r^{p-2}h_l$ gives $14h_2+20r^2h_0$. Matching ranks,
\begin{equation}
h_2=\tfrac47\left(\mathbf r\cdot v^2\cdot\mathbf r-\tfrac13r^2T\right),\qquad h_0=\tfrac{8}{20}\cdot\tfrac T3=\tfrac{2T}{15}.
\end{equation}
With these choices the remainder $h_4$ has zero Laplacian, as required. Inserting this in \eqref{eq:F} at $r=1$ gives $F=f_0+f_2+f_4$ with
\begin{align}
f_0&=T\left(\tfrac12-\tfrac3{20}-\tfrac14\right)=\tfrac{T}{10},\nonumber\\
f_2&=\left(\tfrac32-\tfrac98\cdot\tfrac47\right)\left(q-\tfrac T3\right)=\tfrac67\left(q-\tfrac T3\right),\label{eq:f}\\
f_4&=-\tfrac98\left[s^2-\tfrac47\left(q-\tfrac T3\right)-\tfrac{2T}{15}\right].\nonumber
\end{align}

\subsection*{(b) One rotation axis}

Seen from the crystal, the field moves on a cone of half-angle $\theta$ about the rotor axis $\mathbf n$. Averaging $f_l$ over rotations about $\mathbf n$ keeps its rank and makes it symmetric about $\mathbf n$, so the average is $c\,P_l(\mathbf b\cdot\mathbf n)$. For $\mathbf b=\mathbf n$ the rotation does nothing, and $P_l(1)=1$ gives $c=f_l(\mathbf n)$. Hence
\begin{equation}
\overline{\nu^{(2)}}=-A\left[f_0+f_2(\mathbf n)P_2(\cos\theta)+f_4(\mathbf n)P_4(\cos\theta)\right].
\label{eq:cone}
\end{equation}
Neither function vanishes for all crystallites. For $\mathbf n$ along $z_c$, where $s=q=1$, one has $f_2=\frac67(1-\frac T3)>0$, because $T=(3+\eta^2)/2\le2$, and $f_4=-\frac98(\frac37+\frac{2T}{35})<0$. Being of different rank, $f_2$ and $f_4$ cannot cancel each other for all $\mathbf n$. Both Legendre factors must vanish.

The zero of $P_2=(3\cos^2\theta-1)/2$ is at $\cos^2\theta=1/3$, or $\theta=54.74^\circ$. There
\begin{equation}
P_4=\tfrac18(35\cos^4\theta-30\cos^2\theta+3)=\tfrac18\left(\tfrac{35}9-10+3\right)=-\tfrac7{18}.
\end{equation}
No single angle removes the anisotropy. At this angle the rank-4 part survives, reduced by the factor $7/18$ and reversed in sign.

\subsection*{(c) Double rotation}

Hold the inner phase fixed and average over the outer one. The field circles the outer axis $\mathbf N$ at angle $\beta_1$, which gives $P_l(\cos\beta_1)f_l(\mathbf N)$. Now let the inner phase run. Seen from the crystal, $\mathbf N$ circles the inner axis $\mathbf n$ at angle $\beta_2$, so
\begin{equation}
\overline{f_l}=P_l(\cos\beta_1)P_l(\cos\beta_2)f_l(\mathbf n).
\end{equation}
The product must vanish for $l=2$ and $l=4$. One angle must be the zero of $P_2$. Since $P_4\neq0$ there, the other must be a zero of $P_4$:
\begin{equation}
35x^2-30x+3=0,\qquad x=\cos^2\beta=\frac{30\pm\sqrt{480}}{70}=\frac{15\pm2\sqrt{30}}{35}.
\end{equation}
The solutions are $\beta=30.56^\circ$ and $70.12^\circ$. The pair with the smaller tilt between the rotors is
\begin{equation}
\beta_1=54.74^\circ,\qquad\beta_2=30.56^\circ .
\end{equation}
Exchanging the two values, or using $70.12^\circ$ in place of $30.56^\circ$, also satisfies the conditions.

\subsection*{(d) Dynamic-angle spinning}

The axis $\mathbf n$ is the same crystal direction in both periods, so $f_2(\mathbf n)$ and $f_4(\mathbf n)$ do not change. The phase is $2\pi$ times the sum of mean frequency times duration. Its anisotropic part vanishes if
\begin{equation}
P_l(\cos\theta_1)+kP_l(\cos\theta_2)=0,\qquad l=2,4.
\label{eq:das}
\end{equation}
With $\cos^2\theta=u+1/3$,
\begin{align}
P_2&=\tfrac32u,\nonumber\\
P_4&=\tfrac18\left[35\left(u^2+\tfrac23u+\tfrac19\right)-30u-10+3\right]
=\tfrac18\left[35u^2-\tfrac{20}3u-\tfrac{28}9\right].
\end{align}
The condition for $l=2$ is $u_1=-ku_2$. It removes the linear terms from the condition for $l=4$, which becomes
\begin{equation}
u_1^2+ku_2^2=\tfrac4{45}(1+k).
\end{equation}
The left side is $k(1+k)u_2^2$, so $u_2^2=4/(45k)$. Label the axis closer to the field as the first, so that $u_1>0>u_2$:
\begin{equation}
\cos^2\theta_1=\frac13+\frac23\sqrt{\frac k5},\qquad
\cos^2\theta_2=\frac13-\frac{2}{3\sqrt{5k}} .
\label{eq:family}
\end{equation}
The other sign of $u_2$ exchanges the labels and replaces $k$ by $1/k$. Real angles need $\cos^2\theta_1\le1$, hence $k\le5$, and $\cos^2\theta_2\ge0$, hence $k\ge4/5$. Some members of the family are:
\begin{center}
\begin{tabular}{ccc}
$k=t_2/t_1$ & $\theta_1$ (deg) & $\theta_2$ (deg)\\
0.8 & 39.23 & 90.00\\
1 & 37.38 & 79.19\\
2 & 29.67 & 69.51\\
3 & 22.81 & 66.33\\
5 & 0.00 & 63.43
\end{tabular}
\end{center}
The equal-time pair is $37.38^\circ$ and $79.19^\circ$. At $k=5$ the first axis lies along the field and the rotation there averages nothing. Both Legendre factors are then 1, and the second axis supplies $-1/5$ for both ranks over five times the duration. At $k=4/5$ the second axis is perpendicular to the field.

The cancellation holds at the end of the second period, not during either one. An isotropic signal is obtained by varying $t_1$ with $t_2=kt_1$.

\subsection*{(e) Numbers}

For the given parameters $K=2/(2\cdot2.5\cdot4)=0.1$ MHz and $I(I+1)-3/4=8$. Then $A=2(0.1)^2\cdot8/100$ MHz $=1600$ Hz and $T=(3+0.25)/2=1.625$. Both DOR and DAS leave the isotropic shift
\begin{equation}
-Af_0=-\frac{AT}{10}=-1600\times0.1625\ \text{Hz}=-260\ \text{Hz},
\end{equation}
which is $-2.6$ ppm of $\nu_0$. It falls as $1/\nu_0$ in hertz and must be separated from the chemical shift.

For equal-time DAS the factors are $P_2=0.4472$, $P_4=-0.2485$ at $\theta_1$ and the opposite values at $\theta_2$. With the rotor axis along $z_c$, \eqref{eq:f} gives $f_2=0.3929$ and $f_4=-0.5866$. The mean shifts in the two periods are
\begin{align}
-1600\,(0.1625+0.1757+0.1458)\ \text{Hz}&\approx-774\ \text{Hz},\nonumber\\
-1600\,(0.1625-0.1757-0.1458)\ \text{Hz}&\approx+254\ \text{Hz},
\end{align}
with mean $-260$ Hz. Along $x_c$, where $s=-0.25$, one finds $f_2=-0.4107$ and $f_4=-0.1346$. The shifts are $-20$ Hz and $-500$ Hz, again with mean $-260$ Hz. The frequency in each period depends on the orientation of the crystallite, but to second order all crystallites have the same total phase.

The spread over a powder was computed by diagonalizing \eqref{eq:H} numerically and averaging over equally spaced rotor phases. The rotor axes formed a grid over one octant of the crystal frame, with $7.5^\circ$ steps in both polar angles. For the static sample the same grid gave the field directions. The differences between the highest and lowest frequency on this grid are:
\begin{center}
\begin{tabular}{lr}
static & 1809 Hz\\
one axis at $54.74^\circ$ & 602 Hz\\
one axis at $30.56^\circ$ & 787 Hz\\
DAS, $k=1$ & 0.004 Hz\\
DOR & 0.001 Hz
\end{tabular}
\end{center}
In the first two rows one extreme lies in the $y_cz_c$ plane between grid points, at $s=1/6$ and $s=1/14$ respectively, so the full-powder spreads from \eqref{eq:F} and \eqref{eq:f} are slightly larger, about 1812 Hz and 604 Hz. Second-order theory gives zero for the last two rows. Diagonalization includes the higher orders, which leave a small residue. For the static sample they change the frequency by at most 0.010 Hz on this grid, and this change falls as $1/\nu_0^3$ at fixed $C_Q$. The averages assume that the levels follow the rotation exactly. Corrections for a finite rotation speed are not included and can exceed the residues in the last two rows. These values are orientational spreads, not complete linewidths, since relaxation and couplings between spins are also absent.

\section*{Variation 1: a misset angle}

\emph{The outer DOR angle is too large by $\delta=0.5^\circ$. How much broadening returns in the example?}

The rank-4 part stays zero because $P_4(\cos\beta_2)=0$. For rank 2, $dP_2/d\theta=-3\cos\theta\sin\theta$. At $\cos\theta=1/\sqrt3$, $\sin\theta=\sqrt{2/3}$ this is $-\sqrt2$. To first order in $\delta$ the shift changes by
\begin{equation}
\Delta\nu=\sqrt2\,A\,\delta\,P_2(\cos\beta_2)\,f_2(\mathbf n),\qquad P_2(\cos30.56^\circ)=0.6123 .
\end{equation}
The extremes of $f_2$ belong to the largest and smallest eigenvalues of $v^2$, here along $z_c$ and $x_c$. With $\delta=0.00873$ rad the spread is
\begin{equation}
\sqrt2\times1600\times0.00873\times0.6123\times(0.3929+0.4107)\ \text{Hz}\approx9.7\ \text{Hz}.
\end{equation}
Diagonalization on the grid of part (e) also gives 9.7 Hz. For equal-time DAS with both angles $0.5^\circ$ too large it gives 10.6 Hz. For small missets of the outer DOR angle the spread is linear in $\delta$, about 19 Hz per degree in this example.

\section*{Variation 2: locked rotors}

\emph{The inner phase, measured relative to the outer rotor, is locked to the outer phase: $\varphi_2=r\varphi_1$ with integer $r>0$. For which $r$ does DOR still work?}

The crystal-frame components of $\mathbf b$ contain $\varphi_1$ and $\varphi_2$ through one rotation each, so they are of first degree in the cosine and sine of each phase. The quartic $F$ therefore contains terms $e^{i(m\varphi_1+m'\varphi_2)}$ with $|m|,|m'|\le4$. Part (c) removes the anisotropy from the term $m=m'=0$. Independent phases average the others to zero, but locking leaves those with
\begin{equation}
m+rm'=0 .
\end{equation}
For $r\ge5$ no such term exists besides $m=m'=0$, and the averaging is complete at second order. For $r\le4$ terms such as $m=r$, $m'=-1$ are allowed, so complete averaging is no longer guaranteed. How much anisotropy returns depends on the amplitudes of these terms, and among these ratios only $r=2$ was computed. In the example, diagonalization with 64 equally spaced values of $\varphi_1$ gives a spread of 167 Hz for $r=2$ and 0.001 Hz for $r=5$. Except for $\mathbf n$ along $z_c$, the grid holds only one azimuth of the crystal about the inner axis for each $\mathbf n$. A full powder contains these crystallites and others, so for $r=2$ its spread is at least as large.
